# Hierarchical equations of motion from the influence functional, derived twice: a numerical check

```python
# Result under test: for a bath correlation function
#   C(t) = sum_k d_k exp(-nu_k t),  conj(C(t)) = sum_k dt_k exp(-nu_k t),
# the reduced density matrix for H = H_S + V X + H_B obeys the hierarchy
#   d rho_n/dt = -i[H_S,rho_n] - sum_k n_k nu_k rho_n - i sum_k [V,rho_(n+k)]
#                -i sum_k n_k (d_k V rho_(n-k) - dt_k rho_(n-k) V).
# An optional term -r [V,[V,rho_n]] stands for very fast bath terms.
# Units: hbar = 1, energies in Delta, times in 1/Delta.
import itertools
import numpy as np
from scipy import sparse
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse.linalg import expm_multiply

sz = np.diag([1.0, -1.0]).astype(complex)
sx = np.array([[0, 1], [1, 0]], complex)
one = np.eye(2)
eps, delta, gamma, beta, lam = 1.0, 1.0, 1.0, 1.0, 0.1
H = 0.5 * eps * sz + 0.5 * delta * sx
V = sz
up = np.diag([1.0, 0.0]).astype(complex)


def hierarchy(Hs, d, dt, nu, depth, r=0.0):
    """Sparse generator and the list of multi-indices (row-major vectors)."""
    m = len(d)
    idx = [n for n in itertools.product(range(depth + 1), repeat=m)
           if sum(n) <= depth]
    idx.sort(key=sum)
    pos = {n: i for i, n in enumerate(idx)}
    size = len(idx)
    left, right = np.kron(V, one), np.kron(one, V.T)
    comm = left - right
    free = -1j * (np.kron(Hs, one) - np.kron(one, Hs.T)) - r * comm @ comm
    damp = np.array([np.dot(n, nu) for n in idx])
    gen = sparse.kron(sparse.identity(size), free)
    gen = gen - sparse.kron(sparse.diags(damp), np.eye(4))
    for k in range(m):
        upper = sparse.lil_matrix((size, size))
        lower = sparse.lil_matrix((size, size))
        for n, i in pos.items():
            higher = n[:k] + (n[k] + 1,) + n[k + 1:]
            if higher in pos:
                upper[i, pos[higher]] = 1.0
                lower[pos[higher], i] = higher[k]
        gen = gen - 1j * sparse.kron(upper, comm)
        gen = gen - 1j * sparse.kron(lower, d[k] * left - dt[k] * right)
    return sparse.csr_matrix(gen), idx


def propagate(gen, rho0, step, count):
    """All auxiliary matrices at times 0, step, ..., count*step."""
    x = np.zeros(gen.shape[0], complex)
    x[:4] = rho0.reshape(-1)
    out = [x]
    for _ in range(count):
        x = expm_multiply(gen * step, x)
        out.append(x)
    return np.array(out).reshape(count + 1, -1, 2, 2)


def drude(strength, K):
    """Drude exponentials and the weight r of the terms left out."""
    mats = 2 * np.pi * np.arange(1, K + 1) / beta
    cot = 1 / np.tan(beta * gamma / 2)
    dm = 4 * strength * gamma / beta * mats / (mats**2 - gamma**2)
    d = np.concatenate([[strength * gamma * (cot - 1j)], dm])
    nu = np.concatenate([[gamma], mats]).astype(complex)
    r = 2 * strength / (beta * gamma) - strength * cot - np.sum(dm / mats)
    return d, d.conj(), nu, r


def influence(f, b, h, d, nu):
    """Influence functional of paths constant on slices of length h."""
    def g(t):
        return np.sum(d * (np.exp(-nu * t) - 1 + nu * t) / nu**2)
    expo = 0
    for j in range(len(f)):
        for k in range(j + 1):
            m = j - k
            eta = g(h) if m == 0 else (
                g((m + 1) * h) - 2 * g(m * h) + g((m - 1) * h))
            expo = expo - (f[j] - b[j]) * (eta * f[k] - np.conj(eta) * b[k])
    return np.exp(expo)


# --- Influence functional against a trace in Fock space, one thermal mode
w, g_c, D = 1.5, 0.3, 45
a = np.diag(np.sqrt(np.arange(1, D)), 1)
X = g_c * (a + a.T)
HB = w * np.diag(np.arange(D))
pB = np.exp(-beta * w * np.arange(D))
rhoB = np.diag(pB / pB.sum())
nbar = 1 / np.expm1(beta * w)
d_m = g_c**2 * np.array([nbar + 1, nbar], complex)
nu_m = np.array([1j * w, -1j * w])
dt_m = d_m[::-1].conj()
fw, bw, h = [1, -1, 0.5, 1], [-1, -1, 1, 0.3], 0.7
UF, UB = np.eye(D), np.eye(D)
for vf, vb in zip(fw, bw):
    UF = expm(-1j * h * (HB + vf * X)) @ UF
    UB = expm(-1j * h * (HB + vb * X)) @ UB
F_trace = np.trace(UF @ rhoB @ UB.conj().T)
F_form = influence(fw, bw, h, d_m, nu_m)
err_F = abs(F_trace - F_form)
assert err_F < 1e-8

# --- Hierarchy against full propagation of system plus mode
t_m = 3.0
H_full = np.kron(H, np.eye(D)) + np.kron(V, X) + np.kron(one, HB)
U = expm(-1j * t_m * H_full)
full = (U @ np.kron(up, rhoB) @ U.conj().T).reshape(2, D, 2, D)
red = np.einsum('iaja->ij', full)
x_red = np.einsum('ba,iajb->ij', X, full)
gen, idx = hierarchy(H, d_m, dt_m, nu_m, 14)
ado = propagate(gen, up, t_m, 1)[1]
first = ado[idx.index((1, 0))] + ado[idx.index((0, 1))]
err_mode = np.abs(ado[0] - red).max()
err_first = np.abs(first - x_red).max()
gen, _ = hierarchy(H, d_m, d_m.conj(), nu_m, 14)
err_pair = np.abs(propagate(gen, up, t_m, 1)[1, 0] - red).max()
assert err_mode < 1e-7 and err_first < 1e-7
assert err_pair > 1e-3

# --- Auxiliary matrices against a brute-force path sum, decaying bath
d_p, dt_p, nu_p, _ = drude(0.25, 1)
t_p = 1.0
tiers = [(0, 0), (1, 0), (0, 1), (1, 1), (2, 0)]


def path_sum(N):
    h = t_p / N
    code = np.arange(4**N)
    pair = np.array([(code >> (2 * j)) & 3 for j in range(N)])
    fi, bi = pair >> 1, pair & 1
    f, b = 1.0 - 2 * fi, 1.0 - 2 * bi
    U1, Uh = expm(-1j * H * h), expm(-0.5j * H * h)
    start = Uh @ up @ Uh.conj().T
    amp = start[fi[0], bi[0]] * influence(f, b, h, d_p, nu_p)
    for j in range(1, N):
        amp = amp * U1[fi[j], fi[j - 1]] * U1[bi[j], bi[j - 1]].conj()
    theta = []
    for k in range(2):
        edge = np.exp(-nu_p[k] * (t_p - h * np.arange(N + 1)))
        wgt = np.diff(edge) / nu_p[k]
        theta.append(wgt @ (d_p[k] * f - dt_p[k] * b))
    res = []
    for n in tiers:
        z = amp * (-1j * theta[0])**n[0] * (-1j * theta[1])**n[1]
        M = np.array([[z[(fi[-1] == i) & (bi[-1] == j)].sum()
                       for j in range(2)] for i in range(2)])
        res.append(Uh @ M @ Uh.conj().T)
    return np.array(res)


p4, p8 = path_sum(4), path_sum(8)
gen, idx = hierarchy(H, d_p, dt_p, nu_p, 12)
ado = propagate(gen, up, t_p, 1)[1]
ref = np.array([ado[idx.index(n)] for n in tiers])
e4, e8 = np.abs(p4[0] - ref[0]).max(), np.abs(p8[0] - ref[0]).max()
# extrapolation removes the leading, quadratic slicing error
err_path = np.abs((4 * p8 - p4) / 3 - ref).max(axis=(1, 2))
assert err_path.max() < 1e-4
assert 3.5 < e4 / e8 < 4.5

# --- Depth one against the second-order equation with memory
gen, _ = hierarchy(H, d_p, dt_p, nu_p, 1)
hs, n0 = 0.01, 100
P = expm(gen.toarray() * hs)
x = np.zeros(gen.shape[0], complex)
x[:4] = up.reshape(-1)
hist = []
for _ in range(n0 + 3):
    hist.append(x[:4].reshape(2, 2))
    x = P @ x
slope = (hist[n0 - 2] - 8 * hist[n0 - 1] + 8 * hist[n0 + 1]
         - hist[n0 + 2]) / (12 * hs)
memory = np.zeros((2, 2), complex)
for j in range(n0 + 1):
    s = (n0 - j) * hs
    C = np.sum(d_p * np.exp(-nu_p * s))
    Us = expm(-1j * H * s)
    wt = hs / 3 * (1 if j in (0, n0) else 4 if j % 2 else 2)
    kern = C * V @ hist[j] - np.conj(C) * hist[j] @ V
    memory += wt * Us @ kern @ Us.conj().T
rate = -1j * (H @ hist[n0] - hist[n0] @ H) - (V @ memory - memory @ V)
err_mem = np.abs(slope - rate).max()
assert err_mem < 1e-6


# --- Drude exponentials against the spectral integral
def J(om):
    return 2 * lam * gamma * om / (om**2 + gamma**2)


def Jcoth(om):
    om = max(om, 1e-9)
    return J(om) / np.tanh(beta * om / 2)


t_c = 0.5
C_int = (quad(Jcoth, 0, np.inf, weight='cos', wvar=t_c)[0]
         - 1j * quad(J, 0, np.inf, weight='sin', wvar=t_c)[0]) / np.pi
d_l, _, nu_l, _ = drude(lam, 40)
C_sum = np.sum(d_l * np.exp(-nu_l * t_c))
assert abs(C_int - C_sum) < 1e-6

# --- Pure dephasing against quadrature, with and without the fast term
K = 2
d, dt, nu, r = drude(lam, K)
t_d = 4.0


def dephase(om):
    om = max(om, 1e-9)
    return Jcoth(om) * 2 * np.sin(om * t_d / 2)**2 / om**2


integral = sum(quad(dephase, lo, hi, limit=500)[0]
               for lo, hi in [(0, 5), (5, 50), (50, 400)])
coh_exact = 0.5 * np.exp(-4 * integral / np.pi)
plus = 0.5 * (one + sx)
coh = []
for rr in (r, 0.0):
    gen, _ = hierarchy(0.5 * eps * sz, d, dt, nu, 10, rr)
    coh.append(abs(propagate(gen, plus, t_d, 1)[1, 0, 0, 1]))
rel = [abs(c / coh_exact - 1) for c in coh]
assert rel[0] < 1e-3 and rel[1] > 10 * rel[0]

# --- Worked example: relaxation of a biased two-level system
curves, sizes = {}, {}
for depth in (1, 2, 3, 4, 6, 8, 10):
    gen, idx = hierarchy(H, d, dt, nu, depth, r)
    rho = propagate(gen, up, 1.0, 20)[:, 0]
    curves[depth] = (rho[:, 0, 0] - rho[:, 1, 1]).real
    sizes[depth] = len(idx)
dev = {L: np.abs(curves[L] - curves[10]).max() for L in curves}
assert dev[8] < 1e-5
dev_K = {}
for K2 in (1, 3):
    d2, dt2, nu2, r2 = drude(lam, K2)
    gen, _ = hierarchy(H, d2, dt2, nu2, 8, r2)
    rho = propagate(gen, up, 1.0, 20)[:, 0]
    z = (rho[:, 0, 0] - rho[:, 1, 1]).real
    dev_K[K2] = np.abs(z - curves[8]).max()
assert dev_K[3] < 1e-3


def steady(strength):
    ds, dts, nus, rs = drude(strength, K)
    gen, _ = hierarchy(H, ds, dts, nus, 8, rs)
    A = gen.toarray()
    A[0] = 0
    A[0, 0] = A[0, 3] = 1
    rhs = np.zeros(len(A), complex)
    rhs[0] = 1
    y = np.linalg.solve(A, rhs)
    return (y[0] - y[3]).real, gen


z_ss, gen = steady(lam)
late = propagate(gen, up, 10.0, 8)[-1, 0]
z_late = (late[0, 0] - late[1, 1]).real
lam_weak = 0.001
z_weak, _ = steady(lam_weak)
Omega = np.hypot(eps, delta)
z_gibbs = -eps / Omega * np.tanh(beta * Omega / 2)
assert abs(z_late - z_ss) < 1e-4
assert abs(z_weak - z_gibbs) < 1e-3

print("Units: energy Delta, time 1/Delta, hbar = 1")
print(f"mode test: omega={w} g={g_c} Delta, nbar={nbar:.4f}")
print(f"influence functional, Fock trace: {F_trace:.6f}")
print(f"influence functional, formula:    {F_form:.6f}")
print(f"  difference: {err_F:.1e}")
print(f"hierarchy vs full propagation, t={t_m}: {err_mode:.1e}")
print(f"first tier vs Tr_B(X rho), Delta: {err_first:.1e}")
print(f"error with wrong conjugate pairing: {err_pair:.4f}")
print(f"path-sum test: lambda=0.25 Delta, K=1, t={t_p}")
print(f"  raw error, 4 slices: {e4:.2e}, 8 slices: {e8:.2e}")
for n, e in zip(tiers, err_path):
    print(f"  extrapolated error, index {n}: {e:.1e}")
print(f"depth one vs memory equation, Delta: {err_mem:.1e}")
print(f"C(0.5), spectral integral, Delta^2: {C_int:.6f}")
print(f"C(0.5), exponentials, Delta^2:      {C_sum:.6f}")
print(f"example: eps={eps} Delta={delta} lambda={lam}")
print(f"  gamma={gamma} Delta, beta={beta} 1/Delta, K={K}")
for k in range(K + 1):
    print(f"  k={k}: nu={nu[k].real:.4f} Delta, d={d[k]:.5f} Delta^2")
print(f"  fast-term weight r={r:.6f} Delta")
print(f"dephasing coherence t={t_d}, quadrature: {coh_exact:.6f}")
print(f"  with r: {coh[0]:.6f}, relative error {rel[0]:.1e}")
print(f"  without r: {coh[1]:.6f}, relative error {rel[1]:.1e}")
print("<sigma_z>: time(1/Delta), depth 1, depth 2, depth 8")
for t in (0, 1, 2, 3, 4, 5, 6, 8, 10, 15, 20):
    print(f"  {t:2d} {curves[1][t]:8.4f} {curves[2][t]:8.4f}"
          f" {curves[8][t]:8.4f}")
print("depth, number of matrices, max deviation from depth 10")
for L in (1, 2, 3, 4, 6, 8):
    print(f"  {L} {sizes[L]:4d} {dev[L]:.1e}")
print(f"max change K=2 to K=1: {dev_K[1]:.1e}, to K=3: {dev_K[3]:.1e}")
print(f"steady <sigma_z>, lambda={lam} Delta: {z_ss:.4f}")
print(f"<sigma_z> at t=80 1/Delta: {z_late:.4f}")
print(f"steady <sigma_z>, lambda={lam_weak} Delta: {z_weak:.4f}")
print(f"Gibbs <sigma_z> of H_S alone: {z_gibbs:.4f}")
print("all tests passed")
```

It prints:

```
Units: energy Delta, time 1/Delta, hbar = 1
mode test: omega=1.5 g=0.3 Delta, nbar=0.2872
influence functional, Fock trace: 0.920715+0.022164j
influence functional, formula:    0.920715+0.022164j
  difference: 5.1e-15
hierarchy vs full propagation, t=3.0: 5.2e-15
first tier vs Tr_B(X rho), Delta: 1.1e-15
error with wrong conjugate pairing: 0.1497
path-sum test: lambda=0.25 Delta, K=1, t=1.0
  raw error, 4 slices: 2.47e-03, 8 slices: 6.22e-04
  extrapolated error, index (0, 0): 7.3e-06
  extrapolated error, index (1, 0): 1.1e-05
  extrapolated error, index (0, 1): 1.4e-06
  extrapolated error, index (1, 1): 4.4e-06
  extrapolated error, index (2, 0): 8.4e-06
depth one vs memory equation, Delta: 4.3e-09
C(0.5), spectral integral, Delta^2: 0.113909-0.060653j
C(0.5), exponentials, Delta^2:      0.113909-0.060653j
example: eps=1.0 Delta=1.0 lambda=0.1
  gamma=1.0 Delta, beta=1.0 1/Delta, K=2
  k=0: nu=1.0000 Delta, d=0.18305-0.10000j Delta^2
  k=1: nu=6.2832 Delta, d=0.06532+0.00000j Delta^2
  k=2: nu=12.5664 Delta, d=0.03203+0.00000j Delta^2
  fast-term weight r=0.004007 Delta
dephasing coherence t=4.0, quadrature: 0.042154
  with r: 0.042133, relative error 5.0e-04
  without r: 0.044922, relative error 6.6e-02
<sigma_z>: time(1/Delta), depth 1, depth 2, depth 8
   0   1.0000   1.0000   1.0000
   1   0.5989   0.5985   0.5985
   2   0.0617   0.0672   0.0666
   3  -0.0864  -0.0073  -0.0165
   4  -0.0893   0.1025   0.0760
   5  -0.1236   0.0540   0.0272
   6  -0.1707  -0.1024  -0.1098
   8  -0.2757  -0.1989  -0.2056
  10  -0.3293  -0.2567  -0.2648
  15  -0.4055  -0.3627  -0.3647
  20  -0.4356  -0.4036  -0.4042
depth, number of matrices, max deviation from depth 10
  1    4 1.7e-01
  2   10 2.7e-02
  3   20 3.4e-03
  4   35 3.7e-04
  6   84 4.8e-06
  8  165 3.7e-08
max change K=2 to K=1: 4.4e-04, to K=3: 1.3e-04
steady <sigma_z>, lambda=0.1 Delta: -0.4325
<sigma_z> at t=80 1/Delta: -0.4325
steady <sigma_z>, lambda=0.001 Delta: -0.4305
Gibbs <sigma_z> of H_S alone: -0.4305
all tests passed
```
